# Why cooling a single-photon avalanche diode can raise its noise: a numerical check

```python
# Result under test: a single-photon avalanche diode (SPAD) with fixed hold-off
# can become noisier when cooled, because trapped carriers outlive the hold-off.
# Noise = all counts not triggered by a photon. For m < 1 its rate obeys
#   noise <= (D + m S) / (1 - m + (D + S) t_h),   m = M exp(-e t_h)
# D: primary dark trigger rate, S: photon trigger rate, t_h: hold-off,
# e: release rate of a trapped carrier, M: mean number of trapped carriers per
# avalanche that would trigger if released while the diode is armed.
# Units inside: seconds, kelvin, eV.
import heapq
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import binom, poisson

KB = const.k / const.e                      # eV/K
T_REF, T_COLD = 300.0, 240.0
DARK_REF, E_DARK = 1000.0, 0.60             # 1/s, eV
TAU_REF, E_TRAP = 30e-9, 0.20               # s, eV
M_TRAP, HOLD, PHOTONS = 0.03, 100e-9, 1.0e5


def dark_rate(T, energy=E_DARK):
    return DARK_REF * np.exp(-energy / KB * (1 / T - 1 / T_REF))


def release_rate(T):
    return (T / T_REF)**2 * np.exp(-E_TRAP / KB * (1 / T - 1 / T_REF)) / TAU_REF


def chain(D, S, e, M, hold, size=40):
    """Exact stationary state of the carrier number at re-arming."""
    prim = D + S
    q = np.exp(-e * hold)
    k = np.arange(size)
    survive = binom.pmf(k[None, :], k[:, None], q)
    fresh = poisson.pmf(k, M * q)
    land = np.array([np.convolve(row, fresh)[:size] for row in survive])
    by_trap = e * k / (prim + e * k)
    P = ((1 - by_trap)[:, None] * land
         + by_trap[:, None] * land[np.maximum(k - 1, 0)])
    P[:, -1] += 1 - P.sum(axis=1)
    A = P.T - np.eye(size)
    A[-1] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    pi = np.linalg.solve(A, rhs)
    assert abs(pi[-1]) < 1e-8               # truncation is harmless
    rate = 1 / (hold + np.sum(pi / (prim + e * k)))
    p_after = pi @ by_trap
    noise = rate * p_after + D * (1 - rate * hold)
    return rate, p_after, pi @ k, noise


def upper_noise(D, S, m, hold):
    return (D + m * S) / (1 - m + (D + S) * hold)


def lower_noise(D, S, e, m, hold):
    k = np.arange(60)
    wait = np.sum(poisson.pmf(k, m) / (D + S + e * k))
    return (1 + S * hold) / (hold + wait) - S


def simulate(D, S, e, n_trapped, p_trigger, hold, n_events, seed):
    """Event-by-event run with individual release times; mean and std. error."""
    rnd = random.Random(seed)
    gen = np.random.default_rng(seed)
    results = []
    for _ in range(20):
        t, noise, heap = 0.0, 0, []
        for n_new in gen.poisson(n_trapped, n_events // 20).tolist():
            for _ in range(n_new):
                heapq.heappush(heap, t + rnd.expovariate(e))
            armed = t + hold
            while heap and heap[0] < armed:
                heapq.heappop(heap)
            t_dark = armed + rnd.expovariate(D)
            t_photon = armed + rnd.expovariate(S)
            t_next, is_noise = min(t_dark, t_photon), t_dark < t_photon
            while heap and heap[0] < t_next:
                t_release = heapq.heappop(heap)
                if rnd.random() < p_trigger:
                    t_next, is_noise = t_release, True
                    break
            t = t_next
            noise += is_noise
        results.append(noise / t)
    return np.mean(results), np.std(results, ddof=1) / np.sqrt(len(results))


# --- release law from detailed balance, by quadrature over the band ---
def balance_rate(T, mu=-0.35):
    kT = KB * T
    capture = kT**2 * quad(lambda u: u / (np.exp(u - mu / kT) + 1), 0, 50,
                           epsabs=0, epsrel=1e-9)[0]
    filled = 1 / (np.exp((-E_TRAP - mu) / kT) + 1)
    return capture * (1 - filled) / filled


for T in (220.0, 260.0):
    ratio = balance_rate(T) / balance_rate(T_REF)
    assert abs(ratio / (release_rate(T) / release_rate(T_REF)) - 1) < 1e-4

# --- chain against simulation, in a case with strong afterpulsing ---
strong = dict(D=0.03, S=0.07, e=0.7)
sim, err = simulate(**strong, n_trapped=1.5, p_trigger=0.4, hold=1.0,
                    n_events=200000, seed=11)
strong_exact = chain(**strong, M=0.6, hold=1.0)[3]
assert abs(sim - strong_exact) < 4.5 * err

# --- carrier balance and both bounds on a wide grid ---
for M in (0.1, 0.6, 1.5):
    for x in (0.3, 1.0, 3.0):
        for D, S in ((0.001, 0.0), (0.02, 0.3), (0.5, 0.5)):
            rate, p_after, mean_x, noise = chain(D, S, x, M, 1.0)
            q = np.exp(-x)
            assert abs(p_after - (M - mean_x * (1 - q) / q)) < 1e-8
            assert abs(rate * (1 + S) - S - noise) < 1e-8
            assert noise >= lower_noise(D, S, x, M * q, 1.0) - 1e-9
            if M * q < 1:
                assert noise <= upper_noise(D, S, M * q, 1.0) + 1e-9

# --- darkness, M <= 1, equal activation of D and e: cooling lowers noise ---
for M in (0.3, 1.0):
    for x in (0.2, 0.5, 1.0, 2.0, 4.0):
        warm = chain(1e-5, 0.0, x, M, 1.0)[3]
        cool = chain(0.98e-5, 0.0, 0.98 * x, M, 1.0)[3]
        assert cool < warm


# --- silicon example ---
def m_of(T):
    return M_TRAP * np.exp(-release_rate(T) * HOLD)


def exact_noise(T, S=PHOTONS):
    return chain(dark_rate(T), S, release_rate(T), M_TRAP, HOLD)[3]


def closed_noise(T):
    return upper_noise(dark_rate(T), PHOTONS, m_of(T), HOLD)


def slope(T):
    """Derivative of the closed form with respect to 1/(kB T)."""
    D, m, F = dark_rate(T), m_of(T), closed_noise(T)
    gain = m * release_rate(T) * HOLD * (E_TRAP + 2 * KB * T) * (PHOTONS + F)
    loss = D * E_DARK * (1 - HOLD * F)
    return (gain - loss) / (1 - m + (D + PHOTONS) * HOLD)


for T in (230.0, 260.0, 295.0):
    b, h = 1 / (KB * T), 1e-3
    numeric = (closed_noise(1 / (KB * (b + h)))
               - closed_noise(1 / (KB * (b - h)))) / (2 * h)
    assert abs(numeric - slope(T)) < 1e-4 * abs(slope(T)) + 1e-3

table = []
for T in (300.0, 280.0, 260.0, 240.0, 220.0):
    D, e, m = dark_rate(T), release_rate(T), m_of(T)
    low = lower_noise(D, PHOTONS, e, m, HOLD)
    table.append((T, D, 1e9 / e, m, low, exact_noise(T), closed_noise(T)))
    assert low <= table[-1][5] <= table[-1][6]
assert table[3][4] > table[0][6]            # rise proved by the bounds alone

T_best = brentq(slope, T_COLD, T_REF)
T_direct = minimize_scalar(exact_noise, bounds=(T_COLD, T_REF),
                           method="bounded", options={"xatol": 1e-3}).x
assert abs(T_best - T_direct) < 0.5

mc = {}
for T in (T_REF, T_COLD):
    mc[T] = simulate(dark_rate(T), PHOTONS, release_rate(T), 0.1,
                     M_TRAP / 0.1, HOLD, 400000, int(T))
    assert abs(mc[T][0] - exact_noise(T)) < 4.5 * mc[T][1]

S_tie = brentq(lambda S: exact_noise(T_COLD, S) - exact_noise(T_REF, S),
               1e3, 3e5)
S_simple = ((dark_rate(T_REF) - dark_rate(T_COLD))
            / (m_of(T_COLD) - m_of(T_REF)))
assert abs(S_simple / S_tie - 1) < 0.05     # first order in m and S*t_h

dark_only = [exact_noise(row[0], 0.0) for row in table]
assert all(b < a for a, b in zip(dark_only, dark_only[1:]))

E_WEAK, M_WEAK = 0.05, 0.8                  # weakly activated model diode
weak = [chain(dark_rate(T, E_WEAK), 0.0, release_rate(T), M_WEAK, HOLD)[3]
        for T in (T_REF, T_COLD)]
assert weak[1] > weak[0]

long_hold = HOLD * release_rate(T_REF) / release_rate(T_COLD)
cure = chain(dark_rate(T_COLD), PHOTONS, release_rate(T_COLD), M_TRAP, long_hold)
assert cure[3] < exact_noise(T_best)

# --- size of neglected effects, with rough silicon values ---
FIELD, DIAMETER, DEPTH = 0.40, 50.0, 1.0    # MV/cm, um, um
volume = np.pi * (DIAMETER / 2)**2 * DEPTH * 1e-12          # cm^3


def tunnel_rate(field):
    F = field * 1e6                         # V/cm; rough Kane constants for Si
    return 4e14 * F**2.5 * np.exp(-1.9e7 / F) * volume


lowering = np.sqrt(const.e * FIELD * 1e8 / (np.pi * 11.7 * const.epsilon_0))
cold_lowered = upper_noise(dark_rate(T_COLD, E_DARK - lowering), PHOTONS,
                           m_of(T_COLD), HOLD)
assert cold_lowered > closed_noise(T_REF)


def spread_noise(T, width):
    """Three equally filled trap depths with one capture cross-section."""
    m = np.mean([M_TRAP * np.exp(-release_rate(T) * HOLD * np.exp(-d / (KB * T)))
                 for d in (-width, 0.0, width)])
    return upper_noise(dark_rate(T), PHOTONS, m, HOLD)


assert spread_noise(T_COLD, 0.03) > spread_noise(T_REF, 0.03)

V_BREAK, V_OVER, DRIFT = 30.0, 5.0, 1e-3    # V, V, fraction per K
charge_factor = 1 + V_BREAK * DRIFT * (T_REF - T_COLD) / V_OVER
cold_fixed_bias = upper_noise(dark_rate(T_COLD), PHOTONS,
                              charge_factor * m_of(T_COLD), HOLD)
CAP, R_THERMAL = 1e-12, 1000.0              # F, K/W
heating = PHOTONS * CAP * V_OVER * (V_BREAK + V_OVER) * R_THERMAL

mass = 1.08 * const.m_e
N_band = 2 * (2 * np.pi * mass * const.k * T_REF / const.h**2)**1.5
speed = np.sqrt(8 * const.k * T_REF / (np.pi * mass))
sigma = 1e4 / (TAU_REF * N_band * speed * np.exp(-E_TRAP / (KB * T_REF)))

print("INPUTS (rough silicon SPAD values)")
print(f"dark rate at 300 K: {DARK_REF:.0f} /s; activation {E_DARK:.2f} eV")
print(f"release time at 300 K: {TAU_REF*1e9:.0f} ns; depth {E_TRAP:.2f} eV")
print(f"M = {M_TRAP:.2f}; hold-off {HOLD*1e9:.0f} ns; photons {PHOTONS:.0f} /s")
print(f"implied capture cross-section (rough, no field-assisted release): {sigma:.1e} cm2")
print("TABLE: T(K) dark(/s) release(ns) m | noise(/s): lower exact upper")
for row in table:
    print("%4.0f %8.2f %8.1f %8.5f | %7.1f %7.1f %7.1f" % row)
print(f"hold-off/release time x: 300 K {HOLD*release_rate(T_REF):.3f}, "
      f"240 K {HOLD*release_rate(T_COLD):.3f}")
for T in mc:
    print(f"simulated noise at {T:.0f} K: {mc[T][0]:.0f} +- {mc[T][1]:.0f} /s")
print(f"noise ratio 240 K / 300 K: {table[3][5]/table[0][5]:.2f}")
print(f"best temperature: slope rule {T_best:.1f} K, direct {T_direct:.1f} K")
print(f"noise at best temperature: {exact_noise(T_direct):.1f} /s")
print(f"tie 240 K = 300 K at photon rate: exact {S_tie:.0f} /s")
print(f"  simple tie formula: {S_simple:.0f} /s")
print("same diode in darkness, noise (/s) at table temperatures:")
print("  " + " ".join(f"{v:.2f}" for v in dark_only))
print(f"weak model diode in darkness: E_D {E_WEAK:.2f} eV, M {M_WEAK:.1f}")
print(f"  primary: {dark_rate(T_REF, E_WEAK):.0f} /s at 300 K, "
      f"{dark_rate(T_COLD, E_WEAK):.0f} /s at 240 K")
print(f"  total: {weak[0]:.0f} /s at 300 K, {weak[1]:.0f} /s at 240 K")
print(f"longer hold-off at 240 K, single trap depth: {long_hold*1e9:.0f} ns")
print(f"  noise {cure[3]:.1f} /s; live fraction {1-cure[0]*long_hold:.3f}")
print(f"  live fraction at 240 K with 100 ns: "
      f"{1-HOLD*chain(dark_rate(T_COLD), PHOTONS, release_rate(T_COLD), M_TRAP, HOLD)[0]:.3f}")
print("STRONG AFTERPULSING CHECK (time unit = hold-off)")
print(f"  noise: chain {strong_exact:.4f}, simulated {sim:.4f} +- {err:.4f}")
print("NEGLECTED EFFECTS (closed-form noise)")
print(f"tunnelling at uniform {FIELD:.2f} MV/cm: {tunnel_rate(FIELD):.2g} /s; "
      f"at {1.1*FIELD:.2f} MV/cm: {tunnel_rate(1.1*FIELD):.2g} /s")
print(f"field lowering of dark activation: {lowering:.3f} eV")
print(f"  noise at 240 K with it, trap depth unchanged: {cold_lowered:.0f} /s")
for w in (0.03, 0.05):
    print(f"trap depths +-{w:.2f} eV: 300 K {spread_noise(T_REF, w):.0f} /s, "
          f"240 K {spread_noise(T_COLD, w):.0f} /s")
print(f"fixed bias ({V_BREAK:.0f} V breakdown, {V_OVER:.0f} V over, "
      f"{DRIFT*100:.1f} %/K):")
print(f"  charge factor {charge_factor:.2f}; 240 K noise {cold_fixed_bias:.0f} /s")
print(f"self-heating (1 pF, 1000 K/W): {heating:.3f} K")
print("all good")
```

Running it gives:

```
INPUTS (rough silicon SPAD values)
dark rate at 300 K: 1000 /s; activation 0.60 eV
release time at 300 K: 30 ns; depth 0.20 eV
M = 0.03; hold-off 100 ns; photons 100000 /s
implied capture cross-section (rough, no field-assisted release): 2.6e-16 cm2
TABLE: T(K) dark(/s) release(ns) m | noise(/s): lower exact upper
 300  1000.00     30.0  0.00107 |  1096.7  1096.7  1097.1
 280   190.56     59.8  0.00564 |   746.5   747.4   751.5
 260    28.14    131.3  0.01401 |  1406.5  1419.5  1434.8
 240     3.02    324.3  0.02204 |  2138.5  2207.4  2233.8
 220     0.22    929.6  0.02694 |  2469.0  2709.7  2740.7
hold-off/release time x: 300 K 3.333, 240 K 0.308
simulated noise at 300 K: 1074 +- 15 /s
simulated noise at 240 K: 2210 +- 29 /s
noise ratio 240 K / 300 K: 2.01
best temperature: slope rule 286.2 K, direct 286.1 K
noise at best temperature: 691.4 /s
tie 240 K = 300 K at photon rate: exact 46844 /s
  simple tie formula: 47546 /s
same diode in darkness, noise (/s) at table temperatures:
  1000.97 191.64 28.54 3.09 0.22
weak model diode in darkness: E_D 0.05 eV, M 0.8
  primary: 1000 /s at 300 K, 617 /s at 240 K
  total: 1029 /s at 300 K, 1294 /s at 240 K
longer hold-off at 240 K, single trap depth: 1081 ns
  noise 96.4 /s; live fraction 0.902
  live fraction at 240 K with 100 ns: 0.990
STRONG AFTERPULSING CHECK (time unit = hold-off)
  noise: chain 0.0566, simulated 0.0568 +- 0.0002
NEGLECTED EFFECTS (closed-form noise)
tunnelling at uniform 0.40 MV/cm: 0.19 /s; at 0.44 MV/cm: 18 /s
field lowering of dark activation: 0.140 eV
  noise at 240 K with it, trap depth unchanged: 2243 /s
trap depths +-0.03 eV: 300 K 1379 /s, 240 K 1955 /s
trap depths +-0.05 eV: 300 K 1647 /s, 240 K 1755 /s
fixed bias (30 V breakdown, 5 V over, 0.1 %/K):
  charge factor 1.36; 240 K noise 3061 /s
self-heating (1 pF, 1000 K/W): 0.017 K
all good
```
